Absence of ladder vertex corrections in the cubic-Rashba spin Hall effect

**1. What symmetry and dimensions already fix**

A spin current density divided by an electric field has the dimension of charge. For a two-dimensional hole gas with mass m, cubic spin-orbit coupling β, Fermi wave number k_F and level broadening γ, the spin Hall conductivity must therefore be

σ_yx = e F(mβk_F/ħ², γ/E_F).

Rotations constrain the disorder correction further. A velocity is a vector: under a rotation by φ, the combinations v_x ± iv_y acquire phases of one unit of φ. As long as diagrams with crossed impurity lines are left out, point impurities can only add to the velocity a 2×2 matrix that does not depend on k. If the spin-orbit field winds three times around the Fermi circle, such a matrix has components with phases of zero or three units, never one. The correction has to vanish. The sections below make this precise and then evaluate F.

**2. Model and conventions**

The holes have charge +e and positive kinetic energy. With k± = k_x ± ik_y = k e^{±iθ} and σ± = (σ_x ± iσ_y)/2,

H = ħ²k²/2m + iβ(k₋³σ₊ − k₊³σ₋) = ε + h n·σ,
ε = ħ²k²/2m, h = βk³, n = (sin 3θ, −cos 3θ, 0).

The matrices σ act on the two heavy-hole states of angular momentum ±3ħ/2. The branches are E± = ε ± h, with β > 0. The lower one turns over at k = ħ²/(3mβ). The model is used below that point, with both branches occupied, and momentum integrals are cut off on a circle.

The spin current is the conventional one,

j = ½{(3ħ/2)σ_z, v_y} = (3ħ/2)(ħk_y/m)σ_z.

The spin-dependent part of v_y contains only σ_x and σ_y. These anticommute with σ_z, so they drop out.

Impurities are uncorrelated points of density n_i and strength u, and act equally on both pseudospin states. In the self-consistent Born approximation the self-energy is

Σ = n_i u² ∫d²k/(2π)² G(k).

A scalar Σ gives G = g₀ + g₁ n·σ. The second part averages to zero over θ, so a scalar Σ is self-consistent. Its real part shifts the energy zero. Its imaginary part is −γ in the retarded function, with γ = ħ/2τ. Both are taken at the Fermi energy and held constant when the bubble is evaluated. Thus

g₀ = (G₊ + G₋)/2, g₁ = (G₊ − G₋)/2, G± = 1/(E − ε ∓ h + iγ).

**3. Linear response**

The field adds H′ = −eE_x x, switched on slowly. The density matrix changes by

δρ = −(i/ħ)∫_{−∞}^{0} dt e^{ηt/ħ} e^{iHt/ħ}[H′, ρ₀]e^{−iHt/ħ}.

Write ρ₀ = ∫dE f(E)D with D = δ(E − H) = (i/2π)(G^R − G^A). From [x, H] = iħv_x follows [x, G] = iħGv_xG, and hence

[x, D] = iħ(D v_x G^A + G^R v_x D).

Next to D, H may be replaced by E. The time integral then multiplies the first term by −iħG^A from the right and the second by iħG^R from the left. Since dG/dE = G′ = −G²,

σ_yx = iħe ∫dE f Tr[j G^R′ v_x D − j D v_x G^A′].

Inserting D gives the prefactor −ħe/2π and four products. The two mixed ones combine into −d/dE Tr[jG^R v_x G^A]. Integrating that term by parts at zero temperature leaves

σ_yx = (ħe/2π) Tr[j G^R v_x G^A] at E_F
 − (ħe/2π)∫_{−∞}^{E_F} dE {Tr[j G^R′ v_x G^R] + Tr[j G^A v_x G^A′]}.

The first line is the Fermi-surface term, the second the Fermi-sea term. Here the trace includes momentum, per unit area.

**4. The ladder and why it vanishes**

Averaging over impurities without crossed lines replaces v_x between two Green functions G₁, G₂ by V = v_x + W, where

W = M[v_x] + M[W], M[X] = n_i u² ∫d²k/(2π)² G₁(k) X G₂(k).

Point scattering transfers all momenta with equal weight, so W is independent of k. G₁ and G₂ may be retarded or advanced, at equal or different energies. The sea term needs this freedom, because its derivative acts on one factor only.

Let R rotate k by φ and let U = exp(−3iφσ_z/2). Then

Uσ±U† = e^{∓3iφ}σ±, U H(k) U† = H(Rk),

because k₋³ also gains e^{−3iφ} under R. The Green functions transform in the same way. For v± = v_x ± iv_y, note that v₊ = (2/ħ)∂H/∂k₋. The chain rule for k₋ → e^{−iφ}k₋ gives

U v±(k) U† = e^{∓iφ} v±(Rk).

Insert U†U between the factors of M[v±] and rename the integration variable:

U M[v±] U† = e^{∓iφ} M[v±] for every φ.

Expand M[v₊] in 1, σ_z, σ₊ and σ₋. The left side gives these components the phases 1, 1, e^{−3iφ} and e^{3iφ}. None equals e^{−iφ} for all φ, so each coefficient is zero. The same holds for v₋. Hence M[v_x] = 0.

The angles show this directly. The scalar velocity varies as cos θ; multiplied by 1 or n it gives harmonics 1, 2 and 4. The spin velocity is

∂_x(h n) = 3βk²(sin 2θ, −cos 2θ, 0).

Alone it has harmonic 2. Its products with n are h n·∂_x(hn) = 3h²cos θ/k and

[n × ∂_x(hn)]_z = −3h sin θ/k,

while n[n·∂_x(hn)] has harmonics 2 and 4. No term has a constant part.

Every term of the ladder series starts from M[v_x], so W = 0. One point needs care. In the static retarded–advanced case charge conservation makes the identity matrix an eigenvector of M with eigenvalue one, so the equation W = M[W] alone would admit W = c·1. The series does not generate it, and it would not matter: g₀ and g₁ n·σ commute, so Tr[σ_z G^R G^A] = 0.

For the spin components let K_ab = ½Tr(σ_a M[σ_b]). Using σ_z(n·σ)σ_z = −n·σ,

K_zz = n_i u²∫(|g₀|² − |g₁|²) = n_i u²∫Re(G₊G₋*).

For h, γ ≪ E_F, use k dk = m dε/ħ² and γ = n_i u² m/(2ħ²). Closing the contour gives ∫dε Re(G₊G₋*) = πγ/(h² + γ²), so

K_zz = γ²/(γ² + h²), K_xx = K_yy = n_i u²∫|g₀|² = (1 + K_zz)/2.

These are below one for h ≠ 0, so no spin solution is hidden either. At γ = h the numerical integrals give K_zz = 0.498 and K_xx = 0.749, against 1/2 and 3/4.

**5. The clean value**

With W = 0 only the bubble remains. Its clean limit follows from spin precession. On branch s = ±1 the spin vector is s n, and the field moves the state by ħ dk_x/dt = eE_x, so

dθ/dt = −(eE_x/ħk) sin θ.

The spin obeys ds/dt = (2h/ħ) n × s. To follow the turning n it must tilt by δs, with s dn/dt = (2h/ħ) n × δs. Taking n × of both sides, and using n × (n × δs) = −δs for δs ⟂ n,

δs_z = −s(ħ/2h)(n × dn/dt)_z = −s(ħ/2h)·3 dθ/dt = 3s eE_x sin θ/(2βk⁴).

The spin current is the sum of (3ħ/2)(ħk sin θ/m)δs_z over occupied states. The angular integral of sin²θ is π, so

σ_yx = (9ħ²e/16πmβ) Σ_s s∫dk f_s/k².

Between the inner Fermi wave number k₁ (upper branch) and the outer one k₂ (lower branch), only s = −1 is occupied. Elsewhere the branches cancel or are empty:

σ_yx = −(9ħ²e/16πmβ)(1/k₁ − 1/k₂).

Equal Fermi energies require (ħ²/2m)(k₂² − k₁²) = β(k₁³ + k₂³). Dividing by k₁ + k₂,

k₂ − k₁ = (2mβ/ħ²)(k₁² − k₁k₂ + k₂²).

Since 1/k₁ − 1/k₂ = (k₂ − k₁)/(k₁k₂), the coupling cancels from the prefactor:

σ_yx = −(9e/8π)[1 + (k₂ − k₁)²/(k₁k₂)].

For weak splitting this tends to −9e/8π. One factor of three is the winding number; the other comes from the spin 3ħ/2. The sign means that +3ħ/2 holes drift toward −y when E points along +x.

A test of the bubble in units ħ = m = k_F = 1, with β = 0.1 and γ = 0.002, gives −0.3743e against −0.3745e from this formula. The weak-splitting value, −0.3581e, is clearly distinguished.

**6. Finite lifetime: the bubble still feels disorder**

Now let h and γ be comparable, both much smaller than E_F. The scalar velocity does not contribute to the surface term, since Tr[σ_z G^R G^A] = 0. For the spin velocity w·σ, with w = ∂_x(hn)/ħ, use Tr[σ_z(a·σ)(b·σ)] = 2i(a × b)_z:

Tr[σ_z G^R(w·σ)G^A] = −4(n × w)_z Im(g₁g₀*)
 = (6h sin θ/ħk) Im(G₊G₋*).

The last step uses (n × w)_z = −3h sin θ/(ħk) and Im(g₁g₀*) = ½Im(G₊G₋*). Multiplying by 3ħ²k sin θ/(2m) from j gives 9ħh sin²θ Im(G₊G₋*)/m. The energy integral is

∫dε Im(G₊G₋*) = −πh/(h² + γ²).

Collecting factors,

σ_yx = (ħe/2π)(1/4π²)·π·(9ħh/m)(m/ħ²)·[−πh/(h² + γ²)]
 = −(9e/8π) h²/(h² + γ²).

The sea term is smaller. Its trace is proportional to h²G₊²G₋², approximately h²G⁴. The energy integral turns G⁴ into −G³/3, and G³ is half the second derivative of G with respect to ε. Two integrations by parts move these derivatives onto the smooth factor h² ∝ ε³, leaving a relative size of order (h/E_F)².

For h ≫ γ the universal value returns. For h ≪ γ the result falls as −(9e/8π)(h/γ)², because a hole scatters before its spin has precessed. The intrinsic value thus needs a resolved splitting as well as a zero vertex. At h = γ = 0.005 in the same units, the full bubble is −0.1791e, against −0.1790e from the formula.

**7. Where the argument fails**

*Linear Rashba coupling.* With winding one, the components σ± carry one unit of phase and the vertex is allowed. For H_R = α(k_yσ_x − k_xσ_y),

dσ_y/dt = −(2α/ħ)k_yσ_z,

which is proportional to the spin current. Scalar impurities commute with σ_y, so in a uniform steady state the spin current must vanish. The ladder supplies the cancellation: for α = 0.1 and γ = 0.01 in the above units, surface bubble plus vertex is 0.0005 of the bubble with the cutoff at k = 6; as the cutoff is raised the remainder falls to just under 0.0001 and levels off there; that last part is cancelled by the sea term. With cubic coupling the torque contains k³ sin 3θ instead of k_y, and no such constraint arises.

*Warping.* A rotation by 2π/3 suffices for the proof, since there U = −1 and M[v±] = e^{∓2πi/3}M[v±]. Sixfold warping of ε is therefore harmless. Under a fourfold rotation, φ = π/2, the phase of σ₋ is e^{3iπ/2} = e^{−iπ/2}, which matches v₊. A well with a fourfold axis therefore permits a correction. With 5% warping, β = 0.1 and γ = 0.01, the vertex divided by the spin velocity 3βk_F² is 0.057 for the fourfold case and 3×10⁻⁹ for the sixfold one.

*Small admixtures.* For point scatterers, the correction is a trace of W with ∫G^A j G^R. In the pure model this second factor vanishes by the same symmetry, since σ_z is invariant and j is a vector component. A small symmetry-breaking term must change both factors, so the vertex correction to the conductivity starts at second order in it. The bubble itself can change at first order.

*Finite range.* If the impurity potential depends on momentum transfer, W acquires its own angular dependence and the proof no longer applies. Crossed diagrams have the same effect, because their kernel depends on k.

**8. Worked example**

Take p = 2×10¹¹ cm⁻², m = 0.4m₀, β = 0.1 eV nm³ and mobility μ = 10⁵ cm²/Vs. Then

k_F = √(2πp) = 0.1121 nm⁻¹,
h = βk_F³ = 0.141 meV, 2h = 0.282 meV,
τ ≈ mμ/e = 22.7 ps, γ = ħ/2τ = 0.0145 meV, h/γ = 9.7.

The Fermi energy is 1.17 meV, with k₁ = 0.10526 nm⁻¹ and k₂ = 0.11855 nm⁻¹. The clean value is −0.3632e, 1.4% larger in magnitude than −9e/8π. Multiplying by the broadening factor 0.990 of Section 6, an interpolation rather than a derived result, reduces it to −0.359e. The full numerical bubble is also −0.359e, including a sea part of +0.011e. To compare with a charge conductivity, count a charge e for each ħ of spin carried: this multiplies the result by e/ħ and gives −87 μS. The computed vertex correction is zero to rounding.

At fixed Fermi energy and γ, add the winding-one cubic term 0.1iβk²(k₋σ₊ − k₊σ₋). It differs from the main term by two units of angle, so only a twofold axis survives and the bubble shifts at first order and anisotropically: the surface bubble goes from −0.370e to −0.380e for E along x, but to −0.360e for E along y or for the opposite sign of the term. Its vertex part is only 0.0001e. The term allowed by a fourfold axis, with k²k₊σ₊, leaves the bubble at −0.370e at the same strength. A 10% fourfold warping leaves the surface bubble at −0.370e and adds a vertex part of −0.006e, or 1.5%. Both vertex parts are small, as the second-order argument requires.

**9. Beside a real hole channel**

The parameters are round values chosen to illustrate the formulas, not to describe one particular device; the in-plane mass and β both depend strongly on the well, and β also on its gate field. At 0.3 K, kT is 0.026 meV and the clean value is unchanged to the digits given, at fixed chemical potential. For a 10 nm GaAs well with hard walls and rough masses 0.35m₀ and 0.09m₀ along the growth direction, the heavy–light gap is 31 meV, and the E_F of the example is 4% of it. In the four-band Luttinger model such a well has no β until a field along the growth axis makes it asymmetric; about 28 kV/cm gives β near 0.1 eV nm³. At small k the splitting then corresponds to 0.082 eV nm³ along [100] and 0.116 eV nm³ along [110], a k²k₊ admixture of about 17%. At that strength the surface bubble of the example is −0.369e and the vertex part 0.0001e. Spin-orbit terms from the bulk inversion asymmetry of GaAs are left out altogether. The in-plane mass of such a narrow well is smaller than the 0.4m₀ used here, however: the four-band Luttinger model gives about 0.15m₀. At the same density E_F is then about 3 meV, a tenth of the gap, and at the same mobility γ ≈ ħe/(2mμ) is nearly three times larger. The parameter for crossed diagrams, 1/(k_Fℓ), is 0.012 for a mean free path ℓ of 738 nm. Linear response needs fields well below about 0.35 V/cm, where eEℓ reaches kT; this is only an upper bound, since carrier heating is set by the energy-relaxation length, which at 0.3 K is much longer than ℓ. The assumption most at risk is short range. For Gaussian scatterers, with potential ∝ exp(−r²/2d²) and radius d, the ratio of the first to the zeroth angular harmonic of the scattering rate is 0.013 at a radius of 1 nm but 0.95 at 20 nm. Channels limited by remote dopants resemble the second case. The zero vertex cannot be assumed there. The mobility then gives the transport time, and with a ratio of 0.95 the level broadening is about twenty times ħ/2τ, which in the example exceeds h. Neither the size nor the sign of the conductivity in that regime is determined by this calculation. The numerical output below lists the remaining values.

Computed values

```
TESTS (hbar=m=k_F=1, E_F=0.5)
winding 3: first rung / spin velocity = 1.7e-09
winding 3: same, retarded-retarded = 1.9e-11
winding 3: largest spin eigenvalue of kernel = 0.501
winding 1: first rung / coupling = 0.498
winding 1: (bubble+vertex)/bubble = 0.0005
warping 5%, sixfold: vertex / spin velocity = 2.6e-09
warping 5%, fourfold: vertex / spin velocity = 0.0566
clean, beta=0.1: numerical = -0.37434 e, formula = -0.37448 e
gamma=h=0.005: numerical = -0.17909 e, formula = -0.17905 e
gamma=h: K_xx = 0.7491, K_zz = 0.4981
EXAMPLE: inputs
density = 2.0e+11 cm^-2, mass = 0.4 m0
beta = 0.1 eV nm^3, mobility = 1e+05 cm^2/Vs
temperature = 0.3 K
EXAMPLE: results
hbar^2/2m = 95.250 meV nm^2
k_F = 0.11210 nm^-1, k_in = 0.10526, k_out = 0.11855 nm^-1
Fermi energy = 1.1720 meV
splitting 2h at k_F = 0.2817 meV, h = 0.1409 meV
tau = 22.74 ps, gamma = 0.01447 meV, h/gamma = 9.73
universal value -9/(8 pi) = -0.35810 e
clean value = -0.36316 e
broadening factor = 0.98956, clean times factor = -0.35937 e
full numerical bubble = -0.35918 e, of which sea = 0.01061 e
times e/hbar: -87.43 microsiemens
vertex correction / bubble = -3.9e-22
EXAMPLE: neglected effects
10% winding-one cubic term: bubble = -0.38005 e (surface part)
10% winding-one cubic term: vertex part = 0.00007 e
10% fourfold warping: bubble = -0.37031 e (surface part)
10% fourfold warping: vertex part = -0.00557 e
scattering harmonic ratio, radius 1 nm = 0.0126
scattering harmonic ratio, radius 20 nm = 0.9489
kT = 0.0259 meV, clean thermal value = -0.36316 e
turnover: k = 0.6350 nm^-1, E = 12.80 meV
well 10 nm, rough masses 0.35, 0.09 m0: gap = 31.0 meV
Fermi energy / heavy-light gap = 0.0378
mean free path = 738 nm, 1/(k_F path) = 0.0121
field where e E path = kT: 0.350 V/cm
```
